# Why a Zero-Width Cylindrical Thermal Spike Gives a Quadratic Evaporation Yield: a program that tests the result

```python
# Result under test: a line source of heat (zero initial width) in a solid with
# constant properties, initially cold and with cooling by evaporation neglected,
# evaporates
#   Y = F^2/(8 pi kappa C^2) * integral_0^inf Phi(theta) theta^-3 dtheta  atoms,
# exactly quadratic in F.
# F: deposited energy per length; C: heat capacity per volume; kappa: diffusivity;
# Phi(T): atoms emitted per area and time; theta: temperature rise;
# U: binding energy; n: atom density; m: atomic mass; k: Boltzmann constant.
# Working units: eV, nm, ps, K.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.special import gamma, gammainc, gammaincinv, erfc

# ---------- symbolic check of the heat kernel ----------
r_s, t_s, kap_s, F_s, C_s = sp.symbols("r t kappa F C", positive=True)
kernel = F_s / (4*sp.pi*kap_s*C_s*t_s) * sp.exp(-r_s**2/(4*kap_s*t_s))
residual = sp.diff(kernel, t_s) - kap_s*sp.diff(r_s*sp.diff(kernel, r_s), r_s)/r_s
assert sp.simplify(residual) == 0
heat = sp.integrate(2*sp.pi*r_s*C_s*kernel, (r_s, 0, sp.oo))
assert sp.simplify(heat - F_s) == 0

# ---------- example inputs: rough values for mercury ----------
# kappa is that of the liquid near room temperature; F, width and track length
# are assumed, and a real collision cascade may be much wider.
k = const.k / const.e                       # eV/K
F = 3000.0                                  # eV/nm
n = 41.0                                    # atoms/nm^3
U = 0.65                                    # eV
mass_u = 200.59                             # atomic mass units
kappa_cm2_s = 0.04
kappa = kappa_cm2_s * 1e14 / 1e12           # nm^2/ps
m = mass_u * const.atomic_mass * 1e6 / const.e   # eV ps^2/nm^2
C = 3*n*k                                   # eV/(nm^3 K)
T_start = 80.0                              # K
width = 1.5                                 # nm, profile exp(-r^2/width^2)
T_boil, T_crit, T_debye = 630.0, 1750.0, 100.0   # K
track_length = 40.0                         # nm
valence = 2


def flux(T):
    return n*np.sqrt(k*T/(2*np.pi*m))*np.exp(-U/(k*T))


atm = const.atm / const.e * 1e-27           # eV/nm^3
p_anchor = atm*np.exp(U/(k*T_boil))


def flux_anchored(T):
    return p_anchor*np.exp(-U/(k*T))/np.sqrt(2*np.pi*m*k*T)


x_r, w_r = np.polynomial.legendre.leggauss(200)
x_t, w_t = np.polynomial.legendre.leggauss(400)


def direct_yield(line_energy, emission, cut):
    """Integrate emission over radius and time wherever the rise exceeds cut."""
    A = line_energy/(4*np.pi*kappa*C)
    t_end = A/cut
    log_t = np.log(t_end) - 15 + 15*x_t
    t = np.exp(log_t)[:, None]
    r_cut = np.sqrt(4*kappa*t*np.log(t_end/t))
    r = 0.5*r_cut*(1 + x_r)
    rise = A/t*np.exp(-r**2/(4*kappa*t))
    rate = np.sum(2*np.pi*r*emission(rise)*w_r*0.5*r_cut, axis=1)
    return np.sum(15*w_t*rate*t[:, 0])


def formula_yield(line_energy, emission, cut):
    """Single integral over temperature rise."""
    top = np.log(U/k) + 35
    parts = np.linspace(np.log(cut), top, 21)
    J = sum(quad(lambda y: emission(np.exp(y))*np.exp(-2*y), a, b,
                 epsabs=0, epsrel=1e-9)[0] for a, b in zip(parts[:-1], parts[1:]))
    return line_energy**2*J/(8*np.pi*kappa*C**2)


def closed_yield(line_energy):
    return line_energy**2/(144*np.sqrt(2)*np.pi*kappa*n*np.sqrt(m)*U**1.5)


cold_cut = U/k/60
energies = [F/2, F, 2*F]
direct = [direct_yield(f, flux, cold_cut) for f in energies]
for f, y in zip(energies, direct):
    assert abs(y/closed_yield(f) - 1) < 1e-4
exponent = np.log(direct[2]/direct[0])/np.log(4)
assert abs(exponent - 2) < 1e-5
Y = closed_yield(F)

# a different evaporation law, and a law that is not of Arrhenius form
Y_anchor = (F**2/(8*np.pi*kappa*C**2)*p_anchor/np.sqrt(2*np.pi*m*k)
            * (k/U)**2.5*gamma(2.5))
assert abs(direct_yield(F, flux_anchored, cold_cut)/Y_anchor - 1) < 1e-4


def flux_smooth(T):
    return 1/(1 + (3000.0/T)**4)


for f in energies:
    assert abs(direct_yield(f, flux_smooth, cold_cut)
               / formula_yield(f, flux_smooth, cold_cut) - 1) < 1e-4


# ---------- finite initial width ----------
def width_integral(x_m, q):
    """x_m = U/(k T_peak at t=0), flux proportional to T^q exp(-U/kT)."""
    parts = np.linspace(np.log(x_m), np.log(x_m + 60), 11)
    return sum(quad(lambda y: np.exp((2-q)*y - np.exp(y))
                    * (1 - x_m**2*np.exp(-2*y)), a, b)[0]
               for a, b in zip(parts[:-1], parts[1:]))


def width_factor(x_m, q):
    return width_integral(x_m, q)/gamma(2-q)


# at q = 2 the yield grows without limit as the width shrinks
assert abs(width_integral(1e-6, 2) - width_integral(1e-5, 2) - np.log(10)) < 1e-3


# ---------- numerical heat equation in reduced units (U/k = 1) ----------
def solved_yield(line_energy, width2, temperature, conductivity, q):
    edges = 0.1*np.sinh(np.linspace(0, np.arcsinh(800.0), 301))
    centers = 0.5*(edges[1:] + edges[:-1])
    area = np.pi*np.diff(edges**2)
    coupling = 2*np.pi*edges[1:-1]/np.diff(centers)
    h0 = -line_energy*np.diff(np.exp(-edges**2/width2))/area

    def change(t, h):
        T = temperature(h)
        flow = conductivity(0.5*(T[1:] + T[:-1]))*coupling*(T[:-1] - T[1:])
        out = np.zeros_like(h)
        out[:-1] -= flow
        out[1:] += flow
        return out/area

    s = np.geomspace(width2/4, line_energy/(4*np.pi*0.03), 401)
    times = s - s[0]
    sol = solve_ivp(change, (0, times[-1]), h0, method="LSODA", t_eval=times,
                    rtol=1e-7, atol=1e-11, lband=1, uband=1)
    assert sol.success
    T = np.maximum(temperature(sol.y), 1e-3)
    rate = area @ (T**q*np.exp(-1/T))
    return simpson(rate*s, x=np.log(s))


def same(h):
    return h


def unit_conductivity(T):
    return np.ones_like(T)


wide = []
for f in (4*np.pi, 8*np.pi):
    y_pde = solved_yield(f, 4.0, same, unit_conductivity, 0.5)
    y_law = f**2/(8*np.pi)*gamma(1.5)*width_factor(4*np.pi/f, 0.5)
    assert abs(y_pde/y_law - 1) < 0.01      # grid error of the radial mesh
    wide.append(y_pde)
wide_ratio = wide[1]/wide[0]
assert wide_ratio > 4.5                     # a finite width breaks the square law


def varying_temperature(h):                 # inverse of h = T + T/(1+T)
    return 2*h/(np.sqrt(h*h + 4) + 2 - h)


def varying_conductivity(T):
    return (1 + 2*T)/(1 + T)


narrow = [solved_yield(f, 0.08, varying_temperature, varying_conductivity, -0.5)
          for f in (4*np.pi, 8*np.pi)]
narrow_ratio = narrow[1]/narrow[0]
assert abs(narrow_ratio/4 - 1) < 0.01       # residual width and grid error
prefactor_change = narrow[0]/((4*np.pi)**2/(8*np.pi)*gamma(2.5))
assert abs(prefactor_change - 1) > 0.1      # properties do alter the prefactor

# ---------- scales and temperature shares ----------
A = F/(4*np.pi*kappa*C)
t_spike = k*A/U
r_spike = np.sqrt(4*kappa*t_spike)
T_median = U/k/gammaincinv(1.5, 0.5)
assert abs(direct_yield(F, flux, T_median)/Y - 0.5) < 1e-4
share_crit = gammainc(1.5, U/(k*T_crit))
assert abs(direct_yield(F, flux, T_crit)/Y - share_crit) < 1e-4
r_crit = np.sqrt(F/(np.pi*np.e*C*T_crit))
t_scan = np.linspace(1e-4, 1, 20001)[:-1]*A/T_crit
r_scan = np.sqrt(4*kappa*t_scan*np.log(A/(T_crit*t_scan)))
assert abs(r_scan.max()/r_crit - 1) < 1e-5
hot_atoms = n*2*np.pi/3*r_crit**3

# ---------- neglected effects ----------
T_peak = F/(np.pi*C*width**2)


def example_width_factor(f):
    return width_factor(U/(k*T_peak*f/F), 0.5)


Y_wide = [closed_yield(f)*example_width_factor(f) for f in energies]
step = 1e-3
local_exponent = 2 + np.log(example_width_factor(F*np.exp(step))
                            / example_width_factor(F*np.exp(-step)))/(2*step)
assert local_exponent > 2


def flux_excess(rise):
    return flux(T_start + rise) - flux(T_start)


warm = [direct_yield(f, flux_excess, 20.0) for f in (F, 2*F)]
assert abs(warm[0]/formula_yield(F, flux_excess, 20.0) - 1) < 1e-4
assert abs(warm[1]/warm[0] - 4) < 1e-4


def tail_rate(T0):
    return flux(T0)*(1/(2*T0) + U/(k*T0**2))*F/C


T_test, late_time = 800.0, A/0.01
r_max = 7*np.sqrt(4*kappa*late_time)
r_late = 0.5*r_max*(1 + x_r)
rise_late = 0.01*np.exp(-r_late**2/(4*kappa*late_time))
late_rate = np.sum(np.pi*r_max*w_r*r_late
                   * (flux(T_test + rise_late) - flux(T_test)))
assert abs(late_rate/tail_rate(T_test) - 1) < 1e-3
tail_time_s = 0.01*Y/tail_rate(T_start)*1e-12

energy_out = direct_yield(F, lambda T: flux(T)*(U + 2*k*T), cold_cut)
assert abs(energy_out/(5*U*Y) - 1) < 1e-4
energy_out_anchor = direct_yield(
    F, lambda T: flux_anchored(T)*(U + 2*k*T), cold_cut)
heat_near_surface = F*r_spike


def axis_depth(emission):
    parts = np.linspace(np.log(t_spike) - 35, np.log(t_spike) + 4, 14)
    return sum(quad(lambda y: emission(A/np.exp(y))*np.exp(y), a, b)[0]
               for a, b in zip(parts[:-1], parts[1:]))/n


depth = axis_depth(flux)
assert abs(depth/(t_spike*np.sqrt(U/(2*m))) - 1) < 1e-5
depth_anchor = axis_depth(flux_anchored)
pressure_ratio = n*k*T_boil*np.exp(-U/(k*T_boil))/atm
fermi = const.hbar**2/(2*const.m_e)*(3*np.pi**2*valence*n*1e27)**(2/3)/const.e
electron_share = np.pi**2*valence/6*k*T_median/fermi
period = const.h/(const.k*T_debye)*1e12
end_loss = erfc(track_length/np.sqrt(4*kappa*10*t_spike))

# ---------- printed numbers ----------
print(f"input F, rough: {F/1000:.1f} keV/nm")
print(f"input atom density n, rough: {n:.0f} nm^-3")
print(f"input binding energy U, rough: {U:.2f} eV")
print(f"input atomic mass: {mass_u:.2f} u")
print(f"input diffusivity, liquid near room temperature: {kappa_cm2_s:.2f} cm^2/s")
print(f"input starting temperature: {T_start:.0f} K")
print(f"input initial width w, assumed: {width:.1f} nm")
print(f"input boiling temperature, rough: {T_boil:.0f} K")
print(f"input critical temperature, rough: {T_crit:.0f} K")
print(f"input Debye temperature, rough: {T_debye:.0f} K")
print(f"input track length, rough: {track_length:.0f} nm")
print(f"input valence electrons per atom: {valence}")
print(f"heat capacity C = 3nk: {C:.5f} eV/(nm^3 K)")
print(f"U/k: {U/k:.0f} K")
print(f"A = F/(4 pi kappa C): {A:.0f} K ps")
print(f"spike time kA/U: {t_spike:.3f} ps")
print(f"spike radius sqrt(4 kappa kA/U): {r_spike:.2f} nm")
for f, y, yw in zip(energies, direct, Y_wide):
    print(f"F={f/1000:.1f} keV/nm: Y direct {y:.2f}, closed "
          f"{closed_yield(f):.2f}, width w {yw:.2f} atoms/ion")
print(f"exponent from direct yields, zero width: {exponent:.6f}")
print(f"removed volume at middle F: {Y/n:.2f} nm^3/ion")
print(f"median emission temperature: {T_median:.0f} K")
print(f"yield share above critical temperature: {100*share_crit:.1f} %")
print(f"largest radius above critical temperature: {r_crit:.2f} nm")
print(f"atoms in hemisphere of that radius: {hot_atoms:.0f}")
print(f"peak temperature rise at t=0 with width w: {T_peak:.0f} K")
print(f"yield factor from width w: {example_width_factor(F):.3f}")
print(f"local exponent with width w: {local_exponent:.3f}")
print(f"yield factor from starting temperature: {warm[0]/Y:.3f}")
print(f"time for late tail to add 1% of Y: {tail_time_s:.1e} s")
print(f"model vapour pressure at boiling point: {pressure_ratio:.4f} atm")
print(f"yield with anchored vapour pressure: {Y_anchor:.0f} atoms/ion")
print(f"anchored yield / model yield: {Y_anchor/Y:.2f}")
print(f"energy carried off: {energy_out:.0f} eV")
print(f"energy carried off, anchored: {energy_out_anchor:.0f} eV")
print(f"heat within one spike radius of surface: {heat_near_surface:.0f} eV")
print(f"cooling share: {100*energy_out/heat_near_surface:.1f} %")
print(f"cooling share, anchored: {100*energy_out_anchor/heat_near_surface:.1f} %")
print(f"loss depth on axis: {depth:.3f} nm")
print(f"loss depth on axis, anchored: {depth_anchor:.3f} nm")
print(f"free-electron Fermi energy: {fermi:.2f} eV")
print(f"electron/lattice heat capacity at median T: {electron_share:.2f}")
print(f"vibration period h/(k T_Debye): {period:.2f} ps")
print(f"surface cooling from end of uniform track at 10 spike times: {end_loss:.1e}")
print(f"reduced test, wide source, Y(2F)/Y(F): {wide_ratio:.3f}")
print(f"reduced test, varying C and K, Y(2F)/Y(F): {narrow_ratio:.4f}")
print(f"reduced test, varying/constant prefactor: {prefactor_change:.3f}")
print("verified")
```

Output:

```
input F, rough: 3.0 keV/nm
input atom density n, rough: 41 nm^-3
input binding energy U, rough: 0.65 eV
input atomic mass: 200.59 u
input diffusivity, liquid near room temperature: 0.04 cm^2/s
input starting temperature: 80 K
input initial width w, assumed: 1.5 nm
input boiling temperature, rough: 630 K
input critical temperature, rough: 1750 K
input Debye temperature, rough: 100 K
input track length, rough: 40 nm
input valence electrons per atom: 2
heat capacity C = 3nk: 0.01060 eV/(nm^3 K)
U/k: 7543 K
A = F/(4 pi kappa C): 5631 K ps
spike time kA/U: 0.747 ps
spike radius sqrt(4 kappa kA/U): 3.46 nm
F=1.5 keV/nm: Y direct 28.38, closed 28.38, width w 20.47 atoms/ion
F=3.0 keV/nm: Y direct 113.52, closed 113.52, width w 98.62 atoms/ion
F=6.0 keV/nm: Y direct 454.09, closed 454.09, width w 428.49 atoms/ion
exponent from direct yields, zero width: 2.000000
removed volume at middle F: 2.77 nm^3/ion
median emission temperature: 6376 K
yield share above critical temperature: 96.5 %
largest radius above critical temperature: 4.35 nm
atoms in hemisphere of that radius: 7078
peak temperature rise at t=0 with width w: 40042 K
yield factor from width w: 0.869
local exponent with width w: 2.176
yield factor from starting temperature: 1.050
time for late tail to add 1% of Y: 3.2e+23 s
model vapour pressure at boiling point: 0.0222 atm
yield with anchored vapour pressure: 640 atoms/ion
anchored yield / model yield: 5.64
energy carried off: 369 eV
energy carried off, anchored: 971 eV
heat within one spike radius of surface: 10368 eV
cooling share: 3.6 %
cooling share, anchored: 9.4 %
loss depth on axis: 0.295 nm
loss depth on axis, anchored: 0.555 nm
free-electron Fermi energy: 6.88 eV
electron/lattice heat capacity at median T: 0.26
vibration period h/(k T_Debye): 0.48 ps
surface cooling from end of uniform track at 10 spike times: 2.3e-07
reduced test, wide source, Y(2F)/Y(F): 6.835
reduced test, varying C and K, Y(2F)/Y(F): 4.0014
reduced test, varying/constant prefactor: 0.452
verified
```
